\section*{Detuning versus coupling changes at a trimer's third-order exceptional point}

\section{Problem}

Three single-mode optical resonators stand in a row. The first has gain, the second is neutral and the third has loss. All three have the same frequency $\nu_0$, and neighbours are coupled with strength $\kappa>0$. Let the amplitudes vary as $e^{-2\pi i\nu t}$ and write $\lambda=\nu-\nu_0$. In linear coupled-mode theory, $\lambda$ is an eigenvalue of
\begin{equation}
H=\begin{pmatrix} i\gamma&\kappa&0\\ \kappa&0&\kappa\\ 0&\kappa&-i\gamma\end{pmatrix}.
\label{H}
\end{equation}
Every entry is an ordinary frequency, that is, a rate divided by $2\pi$. With the chosen time factor, $\operatorname{Im}\lambda>0$ means growth.

\begin{enumerate}
\item Find the value of $\gamma$ at which the three eigenvalues coincide, and show that only one eigenvector is left there. Keep $\gamma$ at this value from now on.
\item The gain resonator is detuned by a small real $\varepsilon$. Find the eigenvalues, including the first two corrections to the leading term.
\item Instead, both couplings are changed from $\kappa$ to $\kappa+\delta$. Find the eigenvalues.
\item Explain from the structure of the exceptional point why the two powers differ. What happens if the two couplings change by different amounts?
\item Take $\kappa=50$ GHz and $\varepsilon=\delta=0.05$ GHz, for photonic-crystal cavities near 1550 nm. Compare the two splittings, discuss stability, and judge which neglected effects matter.
\end{enumerate}

\section{Solution}

\subsection{The exceptional point}

One determinant covers all the cases. Let the couplings be $\kappa_1$ (gain to neutral) and $\kappa_2$ (neutral to loss), and let the gain resonator be detuned by $\varepsilon$. Expanding $\det(\lambda-H)$ along the first row gives
\begin{equation}
(\lambda-i\gamma-\varepsilon)\left[\lambda(\lambda+i\gamma)-\kappa_2^2\right]
-\kappa_1^2(\lambda+i\gamma)=0 .
\end{equation}
The part of the first product without $\varepsilon$ is
\begin{align}
(\lambda-i\gamma)(\lambda^2+i\gamma\lambda-\kappa_2^2)
&=\lambda^3+i\gamma\lambda^2-\kappa_2^2\lambda
-i\gamma\lambda^2+\gamma^2\lambda+i\gamma\kappa_2^2\nonumber\\
&=\lambda^3+(\gamma^2-\kappa_2^2)\lambda+i\gamma\kappa_2^2 .
\end{align}
Adding $-\varepsilon(\lambda^2+i\gamma\lambda-\kappa_2^2)$ and $-\kappa_1^2\lambda-i\gamma\kappa_1^2$, we obtain
\begin{multline}
\lambda^3-\varepsilon\lambda^2
+(\gamma^2-\kappa_1^2-\kappa_2^2-i\gamma\varepsilon)\lambda\\
+i\gamma(\kappa_2^2-\kappa_1^2)+\varepsilon\kappa_2^2=0 .
\label{general}
\end{multline}

For $\varepsilon=0$ and $\kappa_1=\kappa_2=\kappa$ this reduces to $\lambda[\lambda^2+\gamma^2-2\kappa^2]=0$. The three roots coincide when
\begin{equation}
\gamma=\sqrt2\,\kappa .
\end{equation}

A triple root does not by itself make an exceptional point; the eigenvectors must merge too. Call the matrix at this point $N$ and solve $N(a,b,c)^T=0$. The first row gives $b=-i\sqrt2\,a$, and the second gives $c=-a$. The third row, $\kappa b-i\sqrt2\,\kappa c=0$, is then satisfied. Up to a factor there is one eigenvector,
\begin{equation}
R=(1,\,-i\sqrt2,\,-1)^T .
\end{equation}
Squaring $N$ gives
\begin{equation}
N^2=\kappa^2\begin{pmatrix}-1&i\sqrt2&1\\ i\sqrt2&2&-i\sqrt2\\ 1&-i\sqrt2&-1\end{pmatrix}
=-\kappa^2RR^T ,
\label{N2}
\end{equation}
as one sees by multiplying out $RR^T$. Since $NR=0$, it follows that $N^3=-\kappa^2(NR)R^T=0$, while $N^2\neq0$. The three modes therefore form a single Jordan block of size three.

\subsection{Detuning the gain resonator}

With $\gamma=\sqrt2\,\kappa$ and equal couplings, Eq.~\eqref{general} becomes
\begin{equation}
\lambda^3-\varepsilon\lambda^2-i\sqrt2\,\kappa\varepsilon\lambda+\kappa^2\varepsilon=0 .
\label{det}
\end{equation}
Put $\lambda=tu$ with $t=\varepsilon^{1/3}$, the real cube root, and divide by $\varepsilon=t^3$:
\begin{equation}
u^3+\kappa^2-i\sqrt2\,\kappa t\,u-t^2u^2=0 .
\end{equation}
At $t=0$ the three roots for $u$ are distinct, so each continues as a power series in $t$. This justifies writing $\lambda=\lambda_0+\lambda_1+\lambda_2+\dots$, with terms of order $\varepsilon^{1/3}$, $\varepsilon^{2/3}$ and $\varepsilon$. We insert this into Eq.~\eqref{det} and collect equal powers.

At order $\varepsilon$,
\begin{equation}
\lambda_0^3=-\kappa^2\varepsilon .
\label{cube}
\end{equation}
At order $\varepsilon^{4/3}$,
\begin{equation}
3\lambda_0^2\lambda_1-i\sqrt2\,\kappa\varepsilon\lambda_0=0
\quad\Rightarrow\quad
\lambda_1=\frac{i\sqrt2\,\kappa\varepsilon}{3\lambda_0}.
\end{equation}
At order $\varepsilon^{5/3}$,
\begin{equation}
3\lambda_0^2\lambda_2+3\lambda_0\lambda_1^2-\varepsilon\lambda_0^2
-i\sqrt2\,\kappa\varepsilon\lambda_1=0 .
\end{equation}
The result for $\lambda_1$ gives $3\lambda_0\lambda_1^2=i\sqrt2\,\kappa\varepsilon\lambda_1$, so the second and fourth terms cancel and $\lambda_2=\varepsilon/3$. Hence
\begin{equation}
\lambda=\lambda_0+\frac{i\sqrt2\,\kappa\varepsilon}{3\lambda_0}
+\frac{\varepsilon}{3}+O(\varepsilon^{4/3}).
\label{series}
\end{equation}
The splitting grows as the cube root of the detuning.

For $\varepsilon>0$ define $s=(\kappa^2\varepsilon)^{1/3}$ and $g=\sqrt2\,\kappa\varepsilon/(3s)$. The leading roots are $-s$ and $s\,e^{\pm i\pi/3}$, with real parts $-s$ and $s/2$. The correction $\lambda_1$ is $-ig$ for the first root and $ig\,e^{\mp i\pi/3}=g(\pm\sqrt3+i)/2$ for the other two. The largest real part therefore belongs to the upper sign. The term $\varepsilon/3$ shifts all three roots equally, so the spread between the largest and smallest real parts is
\begin{equation}
\Delta_\varepsilon\simeq\frac32\,s+\frac{\sqrt3}{2}\,g .
\label{spreadeps}
\end{equation}
A negative detuning gives the same spread: complex conjugation of Eq.~\eqref{det} shows that if $\lambda$ is a root for $\varepsilon$, then $-\lambda^*$ is a root for $-\varepsilon$. This map preserves imaginary parts, so the growth rates are also the same for both signs.

\subsection{Changing both couplings equally}

Set $\varepsilon=0$, $\kappa_1=\kappa_2=\kappa+\delta$ and keep $\gamma^2=2\kappa^2$. The constant term of Eq.~\eqref{general} vanishes, and the coefficient of $\lambda$ is
\begin{equation}
2\kappa^2-2(\kappa+\delta)^2=-4\kappa\delta-2\delta^2 .
\end{equation}
The eigenvalues of the model are therefore exactly
\begin{equation}
\lambda=0,\qquad \lambda=\pm\sqrt{4\kappa\delta+2\delta^2}.
\label{sqrt}
\end{equation}
For $|\delta|\ll\kappa$ the splitting follows a square root. If $\delta>0$, coupling outweighs the gain-loss contrast and the frequencies separate, with spread
\begin{equation}
\Delta_\delta=2\sqrt{4\kappa\delta+2\delta^2}\simeq4\sqrt{\kappa\delta}.
\end{equation}
If $-2\kappa<\delta<0$, the square root is imaginary: the frequencies stay together while one mode grows and another decays. In the opposite limit $\delta\gg\kappa$, Eq.~\eqref{sqrt} gives $\lambda\simeq\pm\sqrt2\,\delta$, the linear law of an ordinary coupled chain. The square root thus belongs to the neighbourhood of the exceptional point.

\subsection{Why the powers differ}

Let $N$ be perturbed by $sV$, where in this subsection $s$ is a small dimensionless number and $V$ is a fixed matrix. Because $N^3=0$, the series for the inverse terminates:
\begin{equation}
(\lambda-N)^{-1}=\frac1\lambda+\frac{N}{\lambda^2}+\frac{N^2}{\lambda^3}.
\end{equation}
Also $\det(\lambda-N)=\lambda^3$. Factoring this out and using $\det(1-sA)=1-s\operatorname{tr}A+O(s^2)$ with $A=(\lambda-N)^{-1}V$, we find
\begin{multline}
\det(\lambda-N-sV)=\lambda^3\\
-s\left[\lambda^2\operatorname{tr}V+\lambda\operatorname{tr}(NV)
+\operatorname{tr}(N^2V)\right]+O(s^2).
\label{trace}
\end{multline}
Equation~\eqref{N2} turns the last trace into an overlap:
\begin{equation}
\operatorname{tr}(N^2V)=-\kappa^2R^TVR .
\end{equation}
If this overlap is nonzero, the leading balance is $\lambda^3\simeq-s\kappa^2R^TVR$, a cube root. If it vanishes but $\operatorname{tr}(NV)\neq0$, the balance is $\lambda^2\simeq s\operatorname{tr}(NV)$ for two of the modes, a square root. The neglected constant of order $s^2$ is then small beside the retained terms, which are of order $s^{3/2}$.

The overlap contains $R^T$ without complex conjugation because $N$ is symmetric, so its left eigenvector is $R^T$. For gain detuning, $V$ has the single entry $V_{11}=1$, and $R^TVR=1$. With $s$ replaced by $\varepsilon$, this recovers Eq.~\eqref{cube}. For equal coupling changes, $V$ has ones in the four nearest-neighbour positions, and
\begin{equation}
R^TVR=2R_2(R_1+R_3)=0 .
\end{equation}
The outer resonators have opposite amplitudes in the merged mode, so the contributions of the two couplings cancel. The next trace is $\operatorname{tr}(NV)=4\kappa$, which gives $\lambda^2\simeq4\kappa\delta$, in agreement with Eq.~\eqref{sqrt}.

This cancellation needs equal changes. For $\kappa_1=\kappa+\delta_1$ and $\kappa_2=\kappa+\delta_2$, the constant term in Eq.~\eqref{general} is to first order $2i\gamma\kappa(\delta_2-\delta_1)$. If $\delta_1$ and $\delta_2$ tend to zero in a fixed ratio different from one, then
\begin{equation}
\lambda^3\simeq2\sqrt2\,i\kappa^2(\delta_1-\delta_2),
\end{equation}
and the cube root returns. To see how equal the changes must be, let $\delta>0$ be their mean and compare the cube-root scale with the square-root scale:
\begin{equation}
\left(2\sqrt2\,\kappa^2|\delta_1-\delta_2|\right)^{1/3}=2\sqrt{\kappa\delta}
\;\Rightarrow\;
\frac{|\delta_1-\delta_2|}{\delta}=2\sqrt2\sqrt{\frac{\delta}{\kappa}} .
\label{mismatch}
\end{equation}
The square-root law needs a fractional mismatch well below this value, and the demand tightens as $\delta$ decreases.

\subsection{Numbers for the two perturbations}

For $\kappa=50$ GHz the exceptional point lies at $\gamma=70.7$ GHz. With $\varepsilon=0.05$ GHz,
\begin{align}
s&=(50^2\times0.05)^{1/3}\ \text{GHz}=5.00\ \text{GHz},\\
g&=\frac{\sqrt2\times50\times0.05}{3\times5}\ \text{GHz}=0.236\ \text{GHz}.
\end{align}
Equation~\eqref{spreadeps} gives $7.50+0.20=7.70$ GHz. Diagonalization gives the eigenvalues $-4.98-0.24i$, $2.31-4.21i$ and $2.72+4.45i$ GHz, whose real parts also spread over 7.70 GHz. At 1550 nm this is 61.7 pm.

For $\delta=0.05$ GHz the outer eigenvalues are $\pm\sqrt{10+0.005}$ GHz $=\pm3.16$ GHz. The spread is 6.33 GHz, or 50.7 pm. Lowering both couplings by the same amount instead produces a growing mode with $\operatorname{Im}\lambda=3.16$ GHz.

At this size the two spreads are similar; the different laws show when the perturbation is reduced at fixed $\kappa$ and $\gamma$:
\begin{center}
\begin{tabular}{ccc}
$\varepsilon$ or $\delta$ (GHz) & $\Delta_\varepsilon$ (GHz) & $\Delta_\delta$ (GHz)\\
\hline
0.05 & 7.70 & 6.33\\
0.005 & 3.53 & 2.00\\
0.0005 & 1.63 & 0.63\\
0.00005 & 0.75 & 0.20
\end{tabular}
\end{center}
A thousandfold reduction divides the first spread by about 10 and the second by about 32.

The exponent can be read from the largest $|\lambda|$ at perturbations of $10^{-4}\kappa$ and $10^{-7}\kappa$. Diagonalization gives 0.3358 for detuning and 0.5000 for equal coupling changes. The small excess over $1/3$ comes from $\lambda_1$. It raises the largest $|\lambda|$ by the fraction $\sqrt3g/(2s)=(\varepsilon/\kappa)^{1/3}/\sqrt6$, which is 0.019 at the upper end and 0.002 at the lower. Their difference divided by $\ln10^3=6.9$ is 0.0025.

A smaller exponent does not mean a larger splitting at every perturbation. With $x=\varepsilon/\kappa=\delta/\kappa$, the leading spreads are equal when
\begin{equation}
\frac32x^{1/3}=4x^{1/2}
\quad\Rightarrow\quad x=\left(\frac38\right)^6=0.0028 .
\end{equation}
Diagonalization moves the crossing to $x=0.0035$, or 0.18 GHz here, because $g$ enlarges the detuning spread. Just above the crossing, equal coupling changes separate the frequencies more.

For $\delta=0.05$ GHz, Eq.~\eqref{mismatch} gives a mismatch of 8.9\%. At that mismatch the cube-root scale already equals the square-root scale.

\subsection{Stability and linewidth}

The eigenvalues for gain detuning sum to $\varepsilon$, which is real, so their imaginary parts sum to zero. They cannot all be real, because Eq.~\eqref{det} has a non-real coefficient. At least one mode therefore grows for every real $\varepsilon\neq0$. In the example its amplitude increases by a factor $e$ in $1/(2\pi\times4.45\ \text{GHz})=36$ ps. The linear model then holds only until gain saturation sets in.

An additional amplitude loss $\Gamma$, equal in all three resonators, adds $-i\Gamma$ to each eigenvalue and leaves the differences unchanged. Marginal stability requires $\Gamma=4.45$ GHz. The isolated mode at $-4.98$ GHz then has a full width of $2(4.45+0.24)=9.4$ GHz, larger than the 7.7 GHz spread. Reducing $\varepsilon$ does not cure this: to leading order the width is $\sqrt3\,s$ and the spread is $3s/2$. The cube root is thus a statement about complex eigenvalues. It does not promise resolved spectral lines, and it says nothing about the smallest detuning that noise would allow one to detect.

\subsection{The model beside a real device}

The parameters are rough values for InGaAsP quantum-well photonic-crystal cavities, with refractive index 3.4 also used as group index. Beyond what offsets the cavity's own loss, the required modal power gain is $4\pi\gamma n/c=101\ \text{cm}^{-1}$. With a confinement factor of 0.15 this means a material gain of about $670\ \text{cm}^{-1}$, a plausible order for pumped quantum wells. Of the departures from the model estimated here, two static frequency offsets are the most serious. The first comes from a size difference between the cavities. If a whole cavity is scaled by 0.1 nm in a 420 nm lattice period at fixed index, its frequency moves by 46 GHz, almost $\kappa$ itself. The second comes from the carriers, which change the refractive index as well as the gain. Take an index-gain factor of 3, the ratio of the frequency shift to the change of the gain rate. If the gain difference between the first two cavities is produced by carriers alone, and the factor stays constant over that range, their frequencies differ by about $3\gamma=212$ GHz. If the loss of the third cavity is also set by carriers, that cavity is shifted by a similar amount in the opposite direction and needs its own trimming. Unless such offsets are trimmed out, a device with the gain and loss chosen here is far from the exceptional point studied above.

Smaller effects still compete with the signal:
\begin{itemize}
\item \emph{Temperature.} With a rough index slope of $2\times10^{-4}\ \text{K}^{-1}$, the frequency shifts by about 11 GHz/K. A temperature difference of about 4 mK between the gain cavity and the other two is equivalent to a detuning of magnitude $\varepsilon$.
\item \emph{Pump drift.} A 0.1\% rise of the gain rate adds $0.071i$ GHz to the gain resonator. For an index-gain factor of 3, the carriers also shift its frequency by 0.21 GHz. Together these spread the modes by 12 GHz, more than the intended detuning does.
\item \emph{Direct coupling of the outer cavities.} If the coupling falls exponentially with distance from a scale $A$, this coupling is of order $\kappa^2/A$. Taking $A=\nu_0$ gives 0.013 GHz, which is a low estimate: $A$ is set by the gap that confines the mode and lies below $\nu_0$. For defect cavities in a quarter-wave stack, $A$ is about $0.1\nu_0$ for indices 2.9 and 2.0 and about $0.02\nu_0$ for 3.4 and 3.2, which raises the estimate to about 0.13 GHz and 0.7 GHz. Its overlap is $R^TVR=2R_1R_3=-2$, so it too acts through a cube root. Even a coupling of 0.013 GHz would by itself produce a spread of about 6 GHz.
\end{itemize}

Such spreads do not simply add. Suppose that trimming leaves a residual detuning $\varepsilon_r$ of the gain cavity. Expanding Eq.~\eqref{cube} about it for $|\varepsilon|\ll|\varepsilon_r|$ gives
\begin{equation}
\lambda_0(\varepsilon_r+\varepsilon)\simeq
\lambda_0(\varepsilon_r)\left(1+\frac{\varepsilon}{3\varepsilon_r}\right).
\end{equation}
The response to the additional detuning is linear. To observe the cube root in $\varepsilon$, one must hold the residual detuning well below $\varepsilon$, here well below 0.05 GHz. That alone is not enough: any other residual perturbation $W$ enters the leading term through $R^TWR$, which must also be small beside $\varepsilon$. For the direct coupling, this overlap has magnitude 0.026 GHz, about half of $\varepsilon$, at the low estimate above, and it exceeds $\varepsilon$ at the larger ones, so it too would have to be reduced or offset. Even a perturbation with zero overlap can spoil the cube root through the next term of Eq.~\eqref{trace}. Keeping that term small requires $|\operatorname{tr}(NW)|\ll(\kappa^2\varepsilon)^{2/3}$. For an equal error of both couplings, this trace is $4\kappa$ times the error, which must therefore be well below 0.125 GHz.

\section*{Computed values}
\begin{verbatim}
coupling kappa = 50.0 GHz
gain and loss rate gamma = 70.711 GHz
gain detuning eps = 0.050 GHz
equal coupling change delta = 0.050 GHz
relative perturbation = 0.0010 (no unit)
cube-root scale = 5.0000 GHz
size of next correction = 0.2357 GHz
gain detuned, mode 1 = -4.9834 -0.2351i GHz
gain detuned, mode 2 = 2.3120 -4.2126i GHz
gain detuned, mode 3 = 2.7213 +4.4476i GHz
couplings raised, top mode = 3.1631 GHz
couplings lowered, growth = 3.1615 GHz
spread, gain detuning = 7.7047 GHz = 61.74 pm
spread, equal couplings = 6.3261 GHz = 50.70 pm
exponent, gain detuning = 0.3358 (no unit)
exponent, equal couplings = 0.5000 (no unit)
exponent, unequal couplings = 0.3340 (no unit)
change 0.05000 GHz: detuning 7.7047, couplings 6.3261 GHz
change 0.00500 GHz: detuning 3.5252, couplings 2.0000 GHz
change 0.00050 GHz: detuning 1.6253, couplings 0.6325 GHz
change 0.00005 GHz: detuning 0.7520, couplings 0.2000 GHz
crossover, leading terms = 0.00278 kappa
crossover, diagonalization = 0.00354 kappa
crossover change = 0.1768 GHz
coupling mismatch with equal scale = 8.94 %
least common loss for stability = 4.4476 GHz
isolated-mode FWHM at that loss = 9.3655 GHz
growth time without it = 35.78 ps
wavelength = 1550 nm, frequency = 193.41 THz
refractive index = 3.4 (no unit)
confinement factor = 0.15 (no unit)
modal power gain = 100.8 cm^-1
material power gain = 672 cm^-1
outer-cavity coupling estimate = 0.0129 GHz
spread from outer coupling = 6.020 GHz
index-gain factor = 3.0 (no unit)
pump drift in gain rate = 0.10 %
frequency shift from pump drift = 0.2121 GHz
spread from pump drift = 12.303 GHz
index slope = 2.0e-04 K^-1
thermal shift magnitude = 11.38 GHz/K
temperature difference equal to eps = 4.39 mK
lattice = 420 nm, size error = 0.1 nm
frequency shift from size error = 46.1 GHz
\end{verbatim}
